# Schottky barrier capacitance on p-type silicon: from Poisson's equation to the barrier height

## Conventions and premises

A planar metal contact of area $A$ fills $x<0$, and a uniform p-type semiconductor fills $x>0$. The elementary charge $q$ is positive, $k$ is the Boltzmann constant, $T$ is the temperature, and $\varepsilon=\varepsilon_r\varepsilon_0$ is the permittivity of the semiconductor. The electrostatic potential $\phi(x)$ is measured from the neutral bulk, so $\phi\to 0$ and $\phi'\to 0$ deep in the semiconductor.

The voltage $V$ is that of the semiconductor bulk relative to the metal. Forward bias therefore has $V>0$, and reverse bias has $V<0$. The potential at the interface is

$$\phi_s = V_d - V ,$$

where the diffusion voltage $V_d$ is the band bending at zero bias, expressed as a voltage.

The derivation uses these premises:

- The acceptors have uniform density $N_A$ and are all ionized.
- Holes obey Boltzmann statistics with a quasi-Fermi level that is flat through the space-charge layer.
- Electrons contribute no charge.
- The barrier height does not depend on bias, and there is no charged interface layer.
- The whole of $V$ drops across the space-charge layer, and the holes follow the small test signal without delay.

The band bending in thermal units is $u = q(V_d-V)/kT$. Depletion corresponds to $u>0$, and flat band to $u=0$.

## Problem 1. Poisson's equation in scaled form

**Task.** Express the hole density through $\phi$, and write Poisson's equation with a potential in units of $kT/q$ and a single length.

**Solution.** The potential energy of a hole is $q\phi$. With a flat quasi-Fermi level, Boltzmann statistics gives

$$p(x) = N_A\, e^{-q\phi(x)/kT},$$

because neutrality requires $p=N_A$ where $\phi=0$. A positive $\phi$ near the metal repels holes, so the negative acceptors there are left uncompensated. The charge density is

$$\rho = q(p-N_A) = -qN_A\left(1-e^{-q\phi/kT}\right).$$

Poisson's equation $\phi''=-\rho/\varepsilon$ becomes

$$\phi'' = \frac{qN_A}{\varepsilon}\left(1-e^{-q\phi/kT}\right).$$

Set $y=q\phi/kT$ and multiply by $q/kT$:

$$y'' = \frac{1}{L_D^2}\left(1-e^{-y}\right), \qquad L_D=\sqrt{\frac{\varepsilon kT}{q^2N_A}} .$$

The Debye length $L_D$ is the one length in the equation. The boundary values are $y(0)=u$ at the metal and $y\to0$ in the bulk.

## Problem 2. The field at the interface

**Task.** Find the electric field at $x=0$ as a function of $u$, without dropping the hole term.

**Solution.** Multiply the scaled equation by $y'$. The left side is then the derivative of $y'^2/2$. Integration from the bulk, where $y=0$ and $y'=0$, to a point with potential $y$ gives

$$\frac{y'^2}{2} = \frac{1}{L_D^2}\int_0^{y}\left(1-e^{-s}\right)ds = \frac{y-1+e^{-y}}{L_D^2}.$$

The numerator is zero at $y=0$, and its derivative $1-e^{-y}$ is positive for $y>0$. Hence $y'$ cannot vanish at a point with $y>0$, and it keeps one sign. Since $y$ has to fall from $u$ to zero, that sign is negative:

$$y' = -\frac{F(y)}{L_D}, \qquad F(y)=\sqrt{2\left(y-1+e^{-y}\right)} .$$

The field $E=-\phi'$ at the interface is therefore

$$E_s = \frac{kT}{qL_D}\,F(u),$$

and it points from the metal into the semiconductor.

The same result can be read as a balance of pressures. Squaring it and inserting $L_D$ gives

$$\frac{\varepsilon E_s^2}{2} = qN_A\phi_s - kT\,(N_A-p_s), \qquad p_s=N_Ae^{-u}.$$

The first term on the right is the one that fixed acceptors alone would give. The second is the drop in hole pressure between the bulk and the interface. This second term will shift the capacitance intercept.

## Problem 3. From charge to capacitance

**Task.** Find the charge per area in the semiconductor and the differential capacitance.

**Solution.** Gauss's law, applied from just inside the interface to the field-free bulk, gives

$$\frac{Q_s}{A} = -\varepsilon E_s = -\frac{\varepsilon kT}{qL_D}F(u).$$

The charge is negative, as expected for uncompensated acceptors. Since $V$ is the voltage of the semiconductor relative to the metal, the capacitance is $C=dQ_s/dV$. From $u=q(V_d-V)/kT$ follows $du/dV=-q/kT$, and the two minus signs cancel:

$$\frac{C}{A} = \frac{\varepsilon}{L_D}\,\frac{dF}{du}.$$

Differentiating $F^2=2(u-1+e^{-u})$ gives $F\,dF/du = 1-e^{-u}$. The result is

$$\boxed{\;\frac{C}{A}=\frac{\varepsilon}{L_D}\,\frac{1-e^{-u}}{\sqrt{2\left(u-1+e^{-u}\right)}}\;}$$

for $u>0$. No step after the premises was approximate, so this is the exact capacitance of the Boltzmann model. The factor $1-e^{-u}$ is the fraction of acceptors left uncompensated at the interface, because $p_s/N_A=e^{-u}$.

## Problem 4. The flat-band limit

**Task.** The boxed fraction has the form $0/0$ at $u=0$. Find its limit and the first correction.

**Solution.** Expand both parts for small positive $u$:

$$1-e^{-u} = u\left(1-\frac u2+\dots\right),$$

$$2\left(u-1+e^{-u}\right) = u^2\left(1-\frac u3+\dots\right).$$

The square root of the second line is $u(1-u/6+\dots)$. Division cancels the common factor $u$ and leaves

$$\frac{C}{A} = \frac{\varepsilon}{L_D}\left(1-\frac u3+\dots\right).$$

At flat band the capacitance per area is therefore $\varepsilon/L_D$, that of a parallel-plate capacitor with spacing $L_D$. The value is finite, and it depends on doping as $\sqrt{N_A}$ because $L_D\propto N_A^{-1/2}$.

## Problem 5. The reverse-bias line and its intercept

**Task.** Show that $1/C^2$ approaches a straight line in $V$ for $u\gg1$. Find where the extended line meets the voltage axis, and compare this with the abrupt depletion approximation.

**Solution.** Invert and square the boxed formula. With $L_D^2/\varepsilon^2 = kT/(q^2\varepsilon N_A)$,

$$\left(\frac AC\right)^2 = \frac{2}{q\varepsilon N_A}\,\frac{kT}{q}\,g(u), \qquad g(u)=\frac{u-1+e^{-u}}{(1-e^{-u})^2}.$$

Subtract $u-1$ from $g$ and collect terms over the common denominator:

$$g(u)-(u-1) = \frac{e^{-u}\left[\,2u-1-(u-1)e^{-u}\right]}{(1-e^{-u})^2}.$$

The right side tends to zero for large $u$, since the exponential outweighs the linear factor. Thus $g\to u-1$, and inserting $u$ gives the line

$$\left(\frac AC\right)^2 = \frac{2}{q\varepsilon N_A}\left(V_d-\frac{kT}{q}-V\right).$$

It meets the voltage axis at

$$\boxed{\;V_i = V_d-\frac{kT}{q}\;}$$

The sign of the remainder follows from its bracket. The bracket is zero at $u=0$, and its derivative $2-(2-u)e^{-u}$ is positive for $u>0$. The curve therefore lies above its asymptote throughout depletion.

The abrupt approximation sets $p=0$ up to a depth $W$ and $p=N_A$ beyond it. Integrating Poisson's equation twice then gives $\phi_s=qN_AW^2/2\varepsilon$. The charge has magnitude $qN_AWA$, so that $C/A=\varepsilon/W$ and

$$\left(\frac AC\right)^2_{\text{abrupt}} = \frac{2}{q\varepsilon N_A}\,(V_d-V).$$

The slope is the same, but the intercept is $V_d$. The difference $kT/q$ comes from the hole-pressure term of Problem 2, with $p_s$ small compared with $N_A$. Near flat band the two models part: the abrupt capacitance diverges as $\phi_s\to0$, while the Boltzmann capacitance tends to $\varepsilon A/L_D$.

## Problem 6. What the local slope reports as doping

**Task.** Capacitance profiling assigns an apparent density

$$N^* = \frac{2}{q\varepsilon A^2\,\left|d(1/C^2)/dV\right|}$$

to each bias. Find $N^*$ for uniform doping, including biases near flat band.

**Solution.** From Problem 5 and $du/dV=-q/kT$,

$$\frac{d}{dV}\left(\frac AC\right)^2 = -\frac{2}{q\varepsilon N_A}\,g'(u), \qquad\text{so}\qquad N^*=\frac{N_A}{g'(u)}.$$

The quotient rule gives

$$g'(u)=\frac{1-e^{-2u}-2u\,e^{-u}}{(1-e^{-u})^3}.$$

For large $u$ this tends to 1, and the profile returns $N_A$. For small $u$ the numerator begins with $u^3/3$ and the denominator with $u^3$, so $g'\to1/3$. At flat band a uniformly doped sample therefore appears to have the density $3N_A$.

The table compares the full function with its asymptote.

| $u$ | $g(u)$ | $u-1$ | $N^*/N_A$ |
|---|---|---|---|
| 2 | 1.5185 | 1 | 1.4681 |
| 5 | 4.0613 | 4 | 1.0508 |
| 10 | 9.0009 | 9 | 1.0008 |

At $u=10$ both $g-(u-1)$ and $N^*/N_A-1$ are below one thousandth. Readings with $u$ near 2 would tilt the fitted line and shift its intercept, so the fit should use biases with large $u$.

## Problem 7. From the intercept to the barrier height

**Task.** The hole barrier $\Phi_B$ is the energy from the valence-band edge at the interface up to the Fermi level of the metal. Express it through $V_i$, $N_A$ and the effective density of states $N_V$ of the valence band.

**Solution.** In the neutral bulk, Boltzmann statistics reads $N_A=N_V e^{-\delta/kT}$, where $\delta$ is the height of the Fermi level above the valence-band edge. Hence

$$\delta = kT\ln\frac{N_V}{N_A}.$$

Electron energies shift by $-q\phi$, so the valence-band edge at the interface lies $q\phi_s$ below its bulk position. A voltage $V$ on the semiconductor puts the metal Fermi level $qV$ above the bulk Fermi level. Adding the three energies gives

$$\Phi_B = \delta + q\phi_s + qV = \delta + qV_d .$$

The bias cancels, as the premise of a constant barrier requires. At $V=V_d$ the bands are flat and the same $\Phi_B$ remains, so it is also the flat-band barrier. Inserting $V_d=V_i+kT/q$ yields

$$\boxed{\;\Phi_B = qV_i + kT + kT\ln\frac{N_V}{N_A}\;}$$

The terms have separate origins. The first is the measured intercept, the second restores the hole-pressure shift, and the third is the position of the bulk Fermi level.

An error in the contact area enters through the third term alone. At a fixed slope of $1/C^2$ the extracted density varies as $N_A\propto A^{-2}$, while $V_i$ does not contain $A$. If the area used is too large by a factor $f$, the barrier comes out too high by $2kT\ln f$.

## Problem 8. Titanium on p-type silicon

**Task.** A Ti contact on p-Si has an area of 0.1 mm² and is held at 300 K. The following capacitance readings are made up for this exercise.

| $V$ (V) | $C$ (pF) | $1/C^2$ (pF⁻²) |
|---|---|---|
| −1 | 24.35 | 0.001687 |
| −2 | 18.60 | 0.002891 |
| −3 | 15.62 | 0.004099 |

The static dielectric constant of Si is 11.7 (300 K; compiled value, Ioffe Institute). The effective density of states of the valence band is an assumed model parameter, $N_V$ = 2 × 10¹⁹ cm⁻³. Find the doping, the diffusion voltage and the hole barrier, then check the premises that the numbers can test.

**Solution.**

**Step 1: line.** Draw the line through the first and third readings, with $V_1$, $C_1$ and $V_3$, $C_3$ their values. Its downward slope is

$$m = \frac{1/C_3^2-1/C_1^2}{V_1-V_3},$$

which is 0.001206 pF⁻² V⁻¹. The intercept is

$$V_i = V_1+\frac{1}{mC_1^2},$$

which is 0.398 V. At the bias of the second reading the line predicts 18.59 pF, which agrees with the reading to within one part in a thousand.

**Step 2: doping.** The slope found in Problem 5 gives

$$N_A=\frac{2}{q\varepsilon A^2m},$$

which is 9.99 × 10¹⁵ cm⁻³. The Debye length is then 40.9 nm.

**Step 3: diffusion voltage.** The thermal voltage $kT/q$ is 25.9 mV. Adding it to the intercept gives $V_d$ = 0.424 V.

**Step 4: use of the asymptote.** At the first reading $u$ is 55.1, and the remainder $g-(u-1)$ is 1.3 × 10⁻²². The two reverse readings used for the line have at least this $u$, so the asymptotic intercept applies to them.

**Step 5: barrier.** The bulk Fermi level lies $\delta$ = 0.197 eV above the valence-band edge. The sum of the three terms of Problem 7 is

$\Phi_B$ = 0.621 eV.

This is the barrier of the model contact defined by the made-up readings and the assumed $N_V$. Taking $V_i$ for $V_d$ would have lowered it by $kT$, or 25.9 meV. An area too large by a factor of 1.05 would have raised it by 2.52 meV.

**Step 6: capacitance toward flat band.** The boxed formula of Problem 3 now predicts the capacitance at biases outside the readings. At zero bias it gives 45.6 pF, and at flat band, $V=V_d$, it gives $\varepsilon A/L_D$ = 253 pF.

**Step 7: hole statistics.** For a parabolic valence band, Fermi–Dirac statistics with the same $\delta$ gives a bulk hole density that agrees with $N_A$ to within one part in a thousand. In depletion the hole density is lower still, so Boltzmann statistics is consistent with the extracted doping.

**Step 8: electrons.** The band gap of Si is 1.12 eV (300 K; compiled value, Wing 2021). The conduction-band edge at the interface therefore lies $E_g-\Phi_B$ = 0.499 eV above the metal Fermi level. Take an assumed effective density of states of the conduction band, $N_C$ = 3 × 10¹⁹ cm⁻³, and let the electrons at the interface be in equilibrium with the metal. Their density there is

$$n_s=N_C\,e^{-(E_g-\Phi_B)/kT},$$

which is 1.2 × 10¹¹ cm⁻³. This is less than a ten-thousandth of $N_A$, so leaving electrons out of the charge density at the interface is consistent with the barrier found.